# Appendix: Totally symmetric phonons and free Wyckoff coordinates

**Conventions.** A crystal has the space group $G$ and $N$ atoms in its primitive cell, and its lattice vectors are held fixed. An operation $g=\{R|\mathbf t\}$ takes $\mathbf r$ to $R\mathbf r+\mathbf t$. At $\Gamma$ the displacement $\mathbf u_i$ of atom $i$ is the same in every cell, so a displacement pattern is a vector $u$ with $3N$ Cartesian components. If $g$ takes atom $i$ to atom $g(i)$, up to a lattice translation, then

$$(D(g)u)_{g(i)}=R\,\mathbf u_i .$$

Two operations with the same $R$ differ by a lattice translation, which leaves $u$ unchanged. Hence $D$ is a representation of the point group $P$, whose order is written $h$. The symbol $n_1$ denotes the multiplicity of the identity irrep in $D$.

## Problem 1. Counting invariant patterns

Show that $n_1$ is the dimension of the space of patterns that every operation leaves unchanged, and express it by characters.

**Solution.** The identity irrep is one-dimensional, and a pattern belongs to it when $D(R)u=u$ for all $R$ in $P$. Its multiplicity is therefore the dimension of the space of such patterns. Define

$$Q=\frac1h\sum_{R\in P}D(R).$$

Multiplication by any $D(R')$ merely reorders the sum, so $D(R')Q=Q$ and $Q^2=Q$. The matrices $D(R)$ are real and orthogonal, and the sum contains the inverse of each of its members, so $Q^T=Q$. Thus $Q$ is an orthogonal projector. Every $Qu$ is invariant, and every invariant $u$ obeys $Qu=u$. The trace of a projector is the dimension of its image, so $n_1=\operatorname{tr}Q$.

The diagonal block of $D(R)$ that belongs to atom $i$ is $R$ if the atom returns to itself up to a lattice translation, and zero otherwise. With $N_R$ the number of atoms that return,

$$n_1=\frac1h\sum_{R\in P}N_R\operatorname{tr}R. \tag{1}$$

Phonon eigenvectors have the components $\sqrt{m_i}\,\mathbf u_i$. Atoms related by symmetry have equal masses $m_i$, so this weighting commutes with $D$, and $n_1$ also counts the totally symmetric phonon modes at $\Gamma$.

## Problem 2. One set of equivalent atoms

Consider the atoms generated from one atom at $\mathbf r$. Show that they contribute to $n_1$ the number of free coordinates of their Wyckoff position.

**Solution.** The site group of $\mathbf r$ consists of the operations with $R\mathbf r+\mathbf t=\mathbf r$. Let $S$ be the group of their matrices $R$, and let $f$ be the dimension of the space of vectors $\mathbf v$ with $R\mathbf v=\mathbf v$ for all $R$ in $S$.

*Patterns.* In an invariant pattern, the displacement $\mathbf v$ of the first atom obeys $R\mathbf v=\mathbf v$ for all $R$ in $S$. Conversely, take such a $\mathbf v$ and give the atom $g(1)$ the displacement $R\mathbf v$. If $g$ and $g'$ lead to the same atom up to a lattice translation, then $R^{-1}R'$ is in $S$, so $R'\mathbf v=R\mathbf v$ and the prescription is consistent. A further operation $g''$ turns $R\mathbf v$ into $R''R\mathbf v$, which is the displacement prescribed for the atom it reaches. The pattern is therefore invariant, and the set of atoms has $f$ independent invariant patterns.

*Coordinates.* Move the first atom to $\mathbf r+\mathbf w$. An operation of the site group still fixes it if

$$R(\mathbf r+\mathbf w)+\mathbf t=\mathbf r+\mathbf w
\quad\Longleftrightarrow\quad R\mathbf w=\mathbf w .$$

Operations outside the site group move $\mathbf r$ by at least some distance $d>0$, because the images of $\mathbf r$ form a discrete set. They move $\mathbf r+\mathbf w$ by at least $d-2|\mathbf w|$, so for $|\mathbf w|<d/2$ no new operation joins the site group. The atom thus keeps its Wyckoff position for exactly those small $\mathbf w$ that all of $S$ leaves unchanged, and the position has $f$ free coordinates.

Operations of $G$ do not mix inequivalent sets of atoms. Summing over the occupied positions $k$ gives

$$n_1=\sum_k f_k . \tag{2}$$

## Problem 3. Origin shifts along polar axes

Find how many of the $n_1$ patterns are rigid translations. Apply the result to a model of HfO$_2$ with space group $Pca2_1$, in which Hf and two inequivalent kinds of O are assumed to occupy three general positions $4a$.

**Solution.** A rigid translation has $\mathbf u_i=\mathbf a$ for all $i$, and $D(R)$ changes it to the translation $R\mathbf a$. It is invariant if $R\mathbf a=\mathbf a$ for every $R$ in $P$. The number of independent invariant translations is therefore

$$p=\frac1h\sum_{R\in P}\operatorname{tr}R, \tag{3}$$

by the projector argument of Problem 1 applied to a single vector. These translations are acoustic modes at $\Gamma$. They shift all atoms against the chosen origin and leave the interatomic distances unchanged. The number of free coordinates that change the structure is thus $n_1-p$.

The point group of $Pca2_1$ is $mm2$, with the twofold axis along $z$. Its traces are $3,-1,1,1$, so $p=1$, and the invariant translation is along $z$. The site group of a general position contains the identity alone, so each of the three positions has $f=3$. Equation (2) gives $n_1=9$. Equation (1) agrees: the identity contributes the 36 displacement components, the other three operations return no atom to itself, and the sum is divided by $h=4$. One of the nine $A_1$ modes is acoustic and eight are optical.

## Problem 4. Forces in the symmetric structure

Let $E(u)$ be the energy per cell. Assume that it is differentiable and unchanged by the operations of $G$ and by rigid translations. Show that the forces at $u=0$ lie in the totally symmetric subspace, and count their independent components.

**Solution.** Differentiate $E(D(R)u)=E(u)$ at $u=0$. With $F=-\nabla E(0)$ this gives $D(R)^TF=F$, hence $F=D(R)F$ for every $R$, and

$$F=QF. \tag{4}$$

If a pattern $e$ belongs to another irrep, then $Qe=0$ and

$$F\cdot e=(QF)\cdot e=F\cdot(Qe)=0 .$$

The energy has no linear term along such a pattern.

Invariance under rigid translations adds $\sum_i\mathbf F_i=0$, so $F$ is orthogonal to the $p$ invariant translations as well. At most $n_1-p$ force components are independent.

The same differentiation at any invariant $u$ shows that the forces there are invariant too. A relaxation that follows the forces from a symmetric start therefore remains in the subspace and keeps all operations of $G$.

In the HfO$_2$ model of Problem 3, every operation leaves the $z$ component of a vector unchanged, so the four atoms of one position share the same $F_z$. The three positions hold equally many atoms, and the vanishing total force requires

$$F_z^{\rm Hf}+F_z^{\rm O1}+F_z^{\rm O2}=0 .$$

This one condition reduces the nine symmetry-allowed force components to eight.

## Problem 5. Site groups in $Pnma$

The operations of $Pnma$, up to lattice translations and in fractional coordinates, are

$$\begin{aligned}
&(x,y,z), && (\tfrac12-x,\,-y,\,\tfrac12+z),\\
&(-x,\,\tfrac12+y,\,-z), && (\tfrac12+x,\,\tfrac12-y,\,\tfrac12-z),\\
&(-x,-y,-z), && (\tfrac12+x,\,y,\,\tfrac12-z),\\
&(x,\,\tfrac12-y,\,z), && (\tfrac12-x,\,\tfrac12+y,\,\tfrac12+z).
\end{aligned}$$

Find $f$ for the positions $4b$ at $(0,0,\tfrac12)$, $4c$ at $(x,\tfrac14,z)$ and $8d$ at $(x,y,z)$.

**Solution.** For $4b$, inversion gives $(0,0,-\tfrac12)$, which is the same site up to a lattice translation. The site group is $\{1,\bar1\}$. A vector equal to its own negative vanishes, so $f=0$.

For $4c$, the mirror operation $(x,\tfrac12-y,z)$ leaves $y=\tfrac14$ in place. It reverses the $y$ component of a vector and keeps the other two, so $f=2$.

For $8d$, the site group contains the identity alone, so $f=3$.

The remaining five operations, which are screws and glides, each keep the sign of some coordinate and add $\tfrac12$ to it. They return no atom to itself, even up to a lattice translation.

## Problem 6. The seven $A_g$ modes of CaTiO$_3$

Take CaTiO$_3$ in $Pnma$, with the assumed occupation Ca on $4c$, Ti on $4b$, O1 on $4c$ and O2 on $8d$. Find the number of $A_g$ modes, check it by characters, and state which forces symmetry allows.

**Solution.** The identity irrep of the point group $mmm$ is $A_g$. Equation (2) gives the count directly:

| Atoms | Position | Free coordinates | $f$ |
|---|---|---|---|
| Ca | $4c$ | $x,z$ | 2 |
| Ti | $4b$ | none | 0 |
| O1 | $4c$ | $x,z$ | 2 |
| O2 | $8d$ | $x,y,z$ | 3 |
| Sum | | | 7 |

For the check, equation (1) needs the atoms that return to themselves. Inversion returns the four Ti atoms, and the mirror operation returns the four Ca and four O1 atoms.

| Operation | $N_R$ | $\operatorname{tr}R$ | Product |
|---|---|---|---|
| identity | 20 | 3 | 60 |
| inversion | 4 | −3 | −12 |
| mirror | 8 | 1 | 8 |
| other five | 0 | ±1 | 0 |

The products add up to 56. Division by $h=8$ gives

$$n_1=7 .$$

Inversion reverses every translation, so $p=0$ and all seven $A_g$ modes are optical.

By equation (4) the forces have the same pattern as the free coordinates. The force on each Ti atom vanishes. For Ca, and likewise for O1, two numbers $F_x$ and $F_z$ fix the forces on all four atoms:

| Atom at | Force |
|---|---|
| $(x,\tfrac14,z)$ | $(F_x,0,F_z)$ |
| $(\tfrac12-x,\tfrac34,\tfrac12+z)$ | $(-F_x,0,F_z)$ |
| $(-x,\tfrac34,-z)$ | $(-F_x,0,-F_z)$ |
| $(\tfrac12+x,\tfrac14,\tfrac12-z)$ | $(F_x,0,-F_z)$ |

For O2, three components on one atom fix the forces on all eight. Of the 60 force components in the cell, seven are independent, one for each free Wyckoff coordinate. When these seven vanish, all forces in the cell vanish at the given lattice vectors.